# Linear conductance of a resonant level with a floating Büttiker probe: verification in Python

```python
# One Buettiker probe p on a spin-degenerate resonant level eps between leads L, R.
# Result under test: with zero net probe current the linear conductance is
#   (2e^2/h) Teff,  Teff = T_LR + T_Lp T_pR/(T_Lp+T_pR),  T_ab = Gam_a Gam_b |G|^2,
# T at E_F (zero temperature) or thermally averaged <T>. Energy-resolved Teff gives
# the voltage-probe current at every finite bias if Gam_L/Gam_R is energy independent;
# if the ratio varies with energy, the two currents differ in general.
# Index 0=L, 1=R, 2=p. Internal energy unit U=1e-22 J, time unit hbar/U, E_F=0.
# j_a = sum_b int T_ab (f_a-f_b) dE; charge current (2e U/h) j_L; mu_L-mu_R = eV.
# Chain lead (e0,t,v): site energy e0, hopping -t, coupling -v to the level.
import numpy as np, sympy as sp
from scipy.constants import e, h, hbar, k as kB
from scipy.special import expit
from scipy.optimize import brentq
from scipy.integrate import quad

U = 1e-22; G0 = 2*e**2/h; I0 = 2*e*U/h
eps = 2.0; gam = np.array([1.0, 3.0, 2.0]); theta = 4.0; V = 2e-3
kT = kB*theta/U; eV = e*V/U
chains = [(-4.0, 4.0, 1.5), (4.0, 4.0, 2.5), (0.0, 8.0, 3.0)]
Gt = gam.sum(); Gl = gam[0] + gam[1]; Gs = gam[0]*gam[1]/Gl

def T_wide(E, g=gam):
    G2 = abs(1/(np.asarray(E, float) - eps + 0.5j*g.sum()))**2
    return np.array([[ga*gb*G2 for gb in g] for ga in g])
def sigma(E, e0, t, v):
    z = np.asarray(E, float) - e0; r = np.sqrt(abs(z*z - 4*t*t))
    return v*v*np.where(abs(z) < 2*t, z - 1j*r, z - np.sign(z)*r)/(2*t*t)
def T_chain(E):
    s = [sigma(E, *c) for c in chains]
    G2 = abs(1/(E - eps - sum(s)))**2
    return np.array([[4*a.imag*b.imag*G2 for b in s] for a in s])
def teff(T): return T[0, 1] + T[0, 2]*T[2, 1]/(T[0, 2] + T[2, 1])
def smatrix(E, level, ch):
    # plane-wave matching of the lattice Schroedinger equation; S[a,b]: b -> a
    q = [np.arccos((c[0] - E)/(2*c[1])) for c in ch]
    M = np.zeros((4, 4), complex); B = np.zeros((4, 3), complex); M[0, 0] = E - level
    for a, (e0, t, v) in enumerate(ch):
        x = np.exp(1j*q[a])
        M[0, a+1] = v*x; B[0, a] = -v/x; M[a+1, 0] = v
        M[a+1, a+1] = (E - e0)*x + t*x*x; B[a+1, a] = -((E - e0)/x + t/x**2)
    r = np.linalg.solve(M, B)[1:]
    vel = np.sqrt([2*c[1]*np.sin(k) for c, k in zip(ch, q)])
    return r*vel[:, None]/vel[None, :]
def wide_chains(g, t): return [(0.0, t, np.sqrt(x*t/2)) for x in g]
def series(S): return abs(S[1,0])**2 + abs(S[2,0]*S[1,2])**2*np.sum(abs(S[2,2])**(2*np.arange(4000)))
def phase_avg(S):
    x = np.exp(2j*np.pi*np.arange(4096)/4096)
    return np.mean(abs(S[1,0] + S[1,2]*x*S[2,0]/(1 - S[2,2]*x))**2)

# symbolic elimination of mu_p and wide-band closed form
a, b, c, mL, mR, mp, gL, gR, gp, d = sp.symbols('a b c mL mR mp gL gR gp d', positive=True)
sol = sp.solve(b*(mp - mL) + c*(mp - mR), mp)[0]
jL = (a*(mL - mR) + b*(mL - mp)).subs(mp, sol); jR = (a*(mR - mL) + c*(mR - mp)).subs(mp, sol)
assert sp.simplify(jL - (a + b*c/(b + c))*(mL - mR)) == 0 and sp.simplify(jL + jR) == 0
D = d**2 + (gL + gR + gp)**2/4
assert sp.simplify((a + b*c/(b + c)).subs({a: gL*gR/D, b: gL*gp/D, c: gp*gR/D})
                   - gL*gR*(gL + gR + gp)/((gL + gR)*D)) == 0

# Green-function T against wave matching; unitarity; series and phase average
off = ~np.eye(3, dtype=bool)
for E in (-3.5, -1.3, 0.0, 0.8, 2.4, 3.7):
    S = smatrix(E, eps, chains); T = T_chain(E)
    assert np.allclose(S.conj().T @ S, np.eye(3), atol=1e-12)
    assert np.allclose(abs(S[off])**2, T[off], atol=1e-12)
    assert abs(series(S) - teff(T)) < 1e-11 and abs(phase_avg(S) - teff(T)) < 1e-11
errs = [np.max(abs(abs(smatrix(1.3, eps, wide_chains(gam, t))[off])**2 - T_wide(1.3)[off]))
        for t in (1e2, 1e3, 1e5)]
assert errs[0] > errs[1] > errs[2] and errs[2] < 1e-4   # correction is O(1/t)

xg, wg = np.polynomial.legendre.leggauss(200)
def grid(edges):   # cosine map removes square-root band-edge singularities
    th = np.pi*(xg + 1)/2; Es = []; Ws = []
    for lo, hi in zip(edges[:-1], edges[1:]):
        Es.append((lo + hi)/2 - (hi - lo)/2*np.cos(th)); Ws.append(wg*np.pi/4*(hi - lo)*np.sin(th))
    return np.concatenate(Es), np.concatenate(Ws)
fermi = lambda E, mu: expit(-(E - mu)/kT)
def j_hot(Tf, gr, mus):
    E, W = gr; T = Tf(E); f = [fermi(E, m) for m in mus]
    return np.array([sum(W @ (T[i, j]*(f[i] - f[j])) for j in range(3) if j != i) for i in range(3)])
def j_cold(Tf, gr, mus):
    def seg(i, j):
        hw = (mus[i] - mus[j])/2
        return hw*wg @ Tf((mus[i] + mus[j])/2 + hw*xg)[i, j]
    return np.array([sum(seg(i, j) for j in range(3) if j != i) for i in range(3)])
def vprobe(jf, Tf, gr, bias):   # nonlinear root of j_p = 0
    mu = brentq(lambda m: jf(Tf, gr, (bias/2, -bias/2, m))[2], -3, 3, xtol=1e-15)
    return mu, jf(Tf, gr, (bias/2, -bias/2, mu))
def slope(jf, Tf, gr, db=1e-3):
    p, m = vprobe(jf, Tf, gr, db), vprobe(jf, Tf, gr, -db)
    return (p[1][0] - m[1][0])/(2*db), (p[0] - m[0])/(2*db) + 0.5

res = {}
for name, Tf, gr in (('wide', T_wide, grid([-40, -10, -3, 3, 10, 40])),
                     ('chain', T_chain, grid([-12, -4, 4, 12]))):
    E, W = gr; T = Tf(E); T0 = Tf(0.0); wt = W*fermi(E, 0)*(1 - fermi(E, 0))/kT
    Tav = T @ wt
    for jf, TT in ((j_cold, T0), (j_hot, Tav)):   # central difference error O(db^2)
        g, frac = slope(jf, Tf, gr)
        assert abs(g/teff(TT) - 1) < 1e-5
        assert abs(frac - TT[0, 2]/(TT[0, 2] + TT[2, 1])) < 1e-5
    s = T[0, 2] + T[2, 1]; w = T[0, 2]/s
    var = wt @ (s*w*w) - (wt @ (s*w))**2/(wt @ s)
    dep = wt @ teff(T)
    assert abs(slope(j_hot, Tf, gr)[0] - dep - var) < 1e-6
    mu, j = vprobe(j_hot, Tf, gr, eV)
    assert abs(j[0] + j[1]) < 1e-11
    jd = W @ (teff(T)*(fermi(E, eV/2) - fermi(E, -eV/2)))
    heat = W @ ((E - mu)*(T[2,0]*(fermi(E, eV/2) - fermi(E, mu)) + T[2,1]*(fermi(E, -eV/2) - fermi(E, mu))))
    res[name] = dict(T0=T0, Tav=Tav, dep=dep, var=var, mu=mu, j=j, jd=jd, heat=heat, gr=gr)
Wd, Ch = res['wide'], res['chain']
assert abs(Wd['j'][0]/Wd['jd'] - 1) < 1e-10 and abs(Wd['var']) < 1e-12 and Wd['heat'] > 1e-3
assert Ch['var'] > 2e-4*Ch['dep'] and abs(Ch['j'][0]/Ch['jd'] - 1) > 2e-4

# zero-temperature finite bias, area, crossover detuning (wide band)
al = np.arctan(2*(np.array([eV/2, -eV/2]) - eps)/Gt)
mu0 = eps + Gt/2*np.tan(gam[:2] @ al/Gl); j0 = 2*Gs*(al[0] - al[1])
mun, jn = vprobe(j_cold, T_wide, None, eV)
assert abs(mun - mu0) < 1e-11 and abs(jn[0] - j0) < 1e-11
for g2 in (0.3, 2.0, 15.0):
    g = np.array([gam[0], gam[1], g2])
    area = quad(lambda x: float(teff(T_wide(x, g))), -np.inf, np.inf, epsabs=1e-11)[0]
    assert abs(area - 2*np.pi*Gs) < 1e-7
def S_pair(lv):
    return (series(smatrix(0.0, lv, wide_chains(gam, 50.0))),
            abs(smatrix(0.0, lv, wide_chains(gam*[1, 1, 0], 50.0))[1, 0])**2)
gain = lambda lv: S_pair(lv)[0] - S_pair(lv)[1]
dc = np.sqrt(Gt*Gl)/2
assert abs(brentq(gain, 0.5, 6) - dc) < 1e-8 and gain(0.0) < 0 < gain(5.0)

# time evolution of a finite system, no Green functions or transmissions used
Ns = (200, 200, 400); first = [1, 201, 401]; H = np.zeros((801, 801)); H[0, 0] = eps; blk = []
for (e0, t, v), n, i in zip(chains, Ns, first):
    Hb = e0*np.eye(n) - t*(np.eye(n, k=1) + np.eye(n, k=-1))
    H[i:i+n, i:i+n] = Hb; H[0, i] = H[i, 0] = -v; blk.append(np.linalg.eigh(Hb))
ev, Q = np.linalg.eigh(H); ts = np.linspace(15, 35, 301)   # echoes return at time 50
ph = np.exp(-1j*np.outer(ev, ts)); rows = [Q @ (Q[i][:, None]*ph) for i in [0] + first]
win = np.hanning(ts.size); win /= win.sum()
def j_time(mus):
    C = np.zeros_like(H)
    for (w_, q_), n, i, m in zip(blk, Ns, first, mus):
        C[i:i+n, i:i+n] = (q_*fermi(w_, m)) @ q_.T
    L = C @ rows[0].conj()
    return np.array([2*np.pi*(-2*chains[a_][2])*(win @ np.sum(L*rows[a_+1], 0).imag) for a_ in range(3)])
jt = j_time((eV/2, -eV/2, Ch['mu'])); tol = 2e-3*Ch['j'][0]   # power-law band-edge transients
assert np.max(abs(jt - Ch['j'])) < tol
mo = (eV/2, -eV/2, Ch['mu'] + 1); jo = j_time(mo)
assert np.max(abs(jo - j_hot(T_chain, Ch['gr'], mo))) < tol and abs(jo[2]) > 50*tol

P = lambda s_, x, u='': print(f"{s_} = {x:.6g} {u}".rstrip())
def PG(s_, x): print(f"{s_} = {x*G0:.6g} S = {x:.6g} (2e^2/h)")
def PT(s_, T): print(f"{s_}: LR {T[0,1]:.6g}, Lp {T[0,2]:.6g}, pR {T[2,1]:.6g}")
P("2e^2/h", G0, "S"); P("temperature", theta, "K"); P("kT", kT*U, "J")
P("bias V", V, "V"); P("eV", eV*U, "J"); P("eps - E_F", eps*U, "J")
print("-- wide band --")
print("Gam_L, Gam_R, Gam_p =", *[f"{x*U:.3g}" for x in gam], "J")
P("Gam", Gt*U, "J"); P("Gam_L+Gam_R", Gl*U, "J"); P("Gam_L Gam_R/(Gam_L+Gam_R)", Gs*U, "J")
P("1/|G(E_F)|^2", (eps**2 + Gt**2/4)*U**2, "J^2")
T0 = Wd['T0']; PT("T(E_F)", T0)
P("|S_pp|^2", abs(smatrix(0.0, eps, wide_chains(gam, 50.0))[2, 2])**2)
P("incoherent term", teff(T0) - T0[0, 1]); P("incoherent fraction", 1 - T0[0, 1]/teff(T0))
P("(mu_p-mu_R)/(eV), linear", T0[0, 2]/(T0[0, 2] + T0[2, 1]))
PG("conductance 0 K", teff(T0)); PG("conductance 0 K, no probe", S_pair(eps)[1])
for lv in (0.0, 5.0):
    print(f"detuning {lv*U:.3g} J: Teff {S_pair(lv)[0]:.6g}, no probe {S_pair(lv)[1]:.6g}")
P("crossover detuning", dc*U, "J"); P("area of Teff", area*U, "J")
P("saturation current", 2*e*Gs*U/hbar, "A")
PT("<T> 4 K", Wd['Tav']); PG("conductance 4 K", teff(Wd['Tav']))
print(f"alpha_L, alpha_R, alpha_p = {al[0]:.6g}, {al[1]:.6g}, {gam[:2] @ al/Gl:.6g} rad")
P("mu_p 0 K, 2 mV", mu0*U, "J"); P("I 0 K, 2 mV", j0*I0, "A")
P("mu_p 4 K, 2 mV", Wd['mu']*U, "J"); P("I 4 K voltage probe", Wd['j'][0]*I0, "A")
P("I 4 K from Teff(E)", Wd['jd']*I0, "A"); P("heat into probe 4 K", 2*U**2/h*Wd['heat'], "W")
print("-- chain leads --")
for nm, ch in zip("LRp", chains):
    print(f"{nm}: e0,t,v =", *[f"{x*U:.3g}" for x in ch], f"J; Gam(E_F) = {-2*sigma(0.0, *ch).imag*U:.5g} J")
PT("T(E_F)", Ch['T0']); PG("conductance 0 K", teff(Ch['T0'])); PT("<T> 4 K", Ch['Tav'])
PG("4 K voltage probe Teff[<T>]", teff(Ch['Tav'])); PG("4 K dephasing probe <Teff>", Ch['dep'])
P("variance term", Ch['var']); P("relative difference, linear", Ch['var']/Ch['dep'])
P("mu_p 4 K, 2 mV", Ch['mu']*U, "J"); P("I voltage probe", Ch['j'][0]*I0, "A")
P("I dephasing probe", Ch['jd']*I0, "A"); P("relative difference, 2 mV", Ch['j'][0]/Ch['jd'] - 1)
print("sites per chain L, R, p =", *Ns)
print(f"time window = {ts[0]*hbar/U:.4g} to {ts[-1]*hbar/U:.4g} s")
print(f"time evolution e*J: L {jt[0]*I0:.4g}, R {jt[1]*I0:.4g}, p {jt[2]*I0:.1e} A")
print("PASS")
```

Printed output:

```
2e^2/h = 7.74809e-05 S
temperature = 4 K
kT = 5.5226e-23 J
bias V = 0.002 V
eV = 3.20435e-22 J
eps - E_F = 2e-22 J
-- wide band --
Gam_L, Gam_R, Gam_p = 1e-22 3e-22 2e-22 J
Gam = 6e-22 J
Gam_L+Gam_R = 4e-22 J
Gam_L Gam_R/(Gam_L+Gam_R) = 7.5e-23 J
1/|G(E_F)|^2 = 1.3e-43 J^2
T(E_F): LR 0.230769, Lp 0.153846, pR 0.461538
|S_pp|^2 = 0.384615
incoherent term = 0.115385
incoherent fraction = 0.333333
(mu_p-mu_R)/(eV), linear = 0.25
conductance 0 K = 2.68203e-05 S = 0.346154 (2e^2/h)
conductance 0 K, no probe = 2.90553e-05 S = 0.375 (2e^2/h)
detuning 0 J: Teff 0.5, no probe 0.75
detuning 5e-22 J: Teff 0.132353, no probe 0.103448
crossover detuning = 2.44949e-22 J
area of Teff = 4.71239e-22 J
saturation current = 2.2789e-07 A
<T> 4 K: LR 0.230678, Lp 0.153785, pR 0.461356
conductance 4 K = 2.68097e-05 S = 0.346017 (2e^2/h)
alpha_L, alpha_R, alpha_p = -0.131839, -0.876355, -0.690226 rad
mu_p 0 K, 2 mV = -4.77149e-23 J
I 0 K, 2 mV = 5.4007e-08 A
mu_p 4 K, 2 mV = -5.29199e-23 J
I 4 K voltage probe = 5.3133e-08 A
I 4 K from Teff(E) = 5.3133e-08 A
heat into probe 4 K = 1.68252e-11 W
-- chain leads --
L: e0,t,v = -4e-22 4e-22 1.5e-22 J; Gam(E_F) = 9.7428e-23 J
R: e0,t,v = 4e-22 4e-22 2.5e-22 J; Gam(E_F) = 2.7063e-22 J
p: e0,t,v = 0 8e-22 3e-22 J; Gam(E_F) = 2.25e-22 J
T(E_F): LR 0.238768, Lp 0.198508, pR 0.55141
conductance 0 K = 2.98092e-05 S = 0.384729 (2e^2/h)
<T> 4 K: LR 0.22862, Lp 0.19175, pR 0.544897
4 K voltage probe Teff[<T>] = 2.87034e-05 S = 0.370458 (2e^2/h)
4 K dephasing probe <Teff> = 2.86295e-05 S = 0.369504 (2e^2/h)
variance term = 0.000953879
relative difference, linear = 0.00258151
mu_p 4 K, 2 mV = -5.92686e-23 J
I voltage probe = 5.42187e-08 A
I dephasing probe = 5.51545e-08 A
relative difference, 2 mV = -0.0169655
sites per chain L, R, p = 200 200 400
time window = 1.582e-11 to 3.691e-11 s
time evolution e*J: L 5.422e-08, R -5.422e-08, p 6.5e-15 A
PASS
```
